# Level width as the imaginary part of the one-loop self-energy

**To be shown.** For a bound state $a$ of a one-electron atom or ion, $-2\,\mathrm{Im}\,\Delta E_a$ equals the sum of the one-photon emission rates to all bound states of lower energy, summed over all multipoles. This width is ultraviolet finite and vanishes for the ground state.

## Premises and conventions

We use $\hbar=c=1$, $e^2=4\pi\alpha$ and the metric $(+,-,-,-)$. The electron mass is $m$, the Dirac matrices are $\boldsymbol\alpha$ and $\beta$, and $\alpha^\mu=(1,\boldsymbol\alpha)$.

**P1. Furry picture.** The nucleus is an infinitely heavy point charge with $Z\alpha<1$, and its field is included in the basis states:

$$h\psi_n=\varepsilon_n\psi_n,\qquad h=-i\boldsymbol\alpha\cdot\nabla+\beta m-\frac{Z\alpha}{r}.$$

The spectrum consists of a continuum $\varepsilon_n\le-m$, filled in the vacuum, bound levels $0<\varepsilon_n<m$ that accumulate at $m$, and a continuum $\varepsilon_n\ge m$. The symbol $\sum_n$ includes both continua. The bound state $a$ has definite angular momentum $j_a$, projection and parity $\pi_a$. These labels distinguish the states of a degenerate level, and the self-energy commutes with rotations and inversion, so it is diagonal within the level.

**P2. Propagators.** The electron line of energy $E$ is $\sum_n\psi_n\psi_n^\dagger/(E-\varepsilon_n+i0\,\mathrm{sgn}\,\varepsilon_n)$. No real photons are present initially. In Feynman gauge, a photon line of frequency $\omega$ with its two vertices gives $\alpha\,\alpha_1^\mu\alpha_{2\mu}K(\omega,r_{12})$, where $r_{12}=|\mathbf x_1-\mathbf x_2|$ and

$$K(\omega,r)=\frac{e^{iq_0r}-e^{iq_\Lambda r}}{r},\qquad q_\Lambda=\sqrt{\omega^2-\Lambda^2+i0},\quad \mathrm{Im}\,q_\Lambda>0. \tag{1}$$

The first term, with $q_0=q_{\Lambda=0}$, is the physical photon. The second is a Pauli–Villars regulator of mass $\Lambda>m$.

**P3. One-loop shift.** Define the transition current and its photon matrix element,

$$J_n^\mu=\psi_n^\dagger\alpha^\mu\psi_a=(\rho_n,\mathbf J_n),\qquad B_n(\omega)=\alpha\int d^3x_1\,d^3x_2\;J_n^{\mu*}(\mathbf x_1)\,J_{n\mu}(\mathbf x_2)\,K(\omega,r_{12}). \tag{2}$$

With $\omega_n=\varepsilon_a-\varepsilon_n$, the Feynman rules give the self-energy shift to first order in $\alpha$ and to all orders in $Z\alpha$:

$$\Delta E_a=\sum_nF_n-\delta m\,\langle a|\beta|a\rangle,\qquad F_n=\frac{i}{2\pi}\int_{-\infty}^{\infty}\frac{B_n(\omega)\,d\omega}{\omega_n-\omega+i0\,\mathrm{sgn}\,\varepsilon_n}. \tag{3}$$

The mass counterterm $\delta m(\Lambda)$ is real. The frequency integral is done first, then the sum, and the limit $\Lambda\to\infty$ is taken last.

**P4. Width.** The amplitude of the state evolves as $e^{-i(\varepsilon_a+\Delta E_a)t}$. Its squared modulus is $e^{-\Gamma_at}$, with

$$\Gamma_a=-2\,\mathrm{Im}\,\Delta E_a. \tag{4}$$

The Fourier transform of the amplitude over $t>0$ has the squared modulus $1/[(E-\varepsilon_a-\mathrm{Re}\,\Delta E_a)^2+\Gamma_a^2/4]$, so $\Gamma_a$ is the full width at half maximum.

## Step 1. A real kernel gives a real matrix element

Let $K$ in (2) be real. Complex conjugation then has the same effect as exchanging $\mathbf x_1$ and $\mathbf x_2$, which leaves $r_{12}$ and the integral unchanged. Hence $B_n$ is real. Since $B_n$ is linear in $K$, it follows for a complex kernel that $\mathrm{Im}\,B_n$ is obtained by replacing $K$ with $\mathrm{Im}\,K$.

## Step 2. Singularities in the frequency plane

We shall turn the contour counterclockwise onto the imaginary axis, so that it sweeps the first and third quadrants. Inside these quadrants $\mathrm{Im}\,\omega^2>0$. Both roots in (1) are therefore analytic there, and so is $B_n$.

Both roots also have non-negative real and imaginary parts, which gives $|q_0+q_\Lambda|\ge|\omega|$. Writing $K=i\int_{q_\Lambda}^{q_0}e^{iqr}dq$ along a straight line, on which $|e^{iqr}|\le1$, we find

$$|K|\le|q_0-q_\Lambda|=\frac{\Lambda^2}{|q_0+q_\Lambda|}\le\frac{\Lambda^2}{|\omega|}.$$

The current is integrable because $\psi_a$ decays exponentially. The integrand of $F_n$ thus falls at least as $|\omega|^{-2}$, and the arcs at infinity contribute nothing.

The electron propagator supplies one pole for each $n$:

| Intermediate state | Pole | Position |
|---|---|---|
| $\varepsilon_n\le-m$ | $\omega_n-i0$, with $\omega_n>0$ | fourth quadrant |
| $0<\varepsilon_n<\varepsilon_a$ | $\omega_n+i0$, with $\omega_n>0$ | first quadrant |
| $\varepsilon_n=\varepsilon_a$ | $+i0$ | just above the origin |
| $\varepsilon_n>\varepsilon_a$ | $\omega_n+i0$, with $\omega_n<0$ | second quadrant |

The rotation crosses the poles of the second row. The negative-energy states also lie below $\varepsilon_a$, but their poles are not crossed: the sign of $i0$, which expresses that these states are filled, puts them in the fourth quadrant.

## Step 3. Rotation of the contour

For $\omega_n\ne0$, Cauchy's theorem turns the integral along the real axis into the integral from $-i\infty$ to $i\infty$ plus $2\pi i$ times the residue in the first quadrant, if there is one. The residue of $1/(\omega_n-\omega)$ is $-1$, so a crossed pole contributes

$$\frac{i}{2\pi}\,(2\pi i)\,(-1)\,B_n(\omega_n)=B_n(\omega_n).$$

On the imaginary axis put $\omega=iy$. Since $B_n$ is even, the contributions of $y$ and $-y$ combine:

$$W_n=-\frac1{2\pi}\int_{-\infty}^{\infty}\frac{B_n(iy)\,dy}{\omega_n-iy}=-\frac1\pi\int_0^\infty\frac{\omega_n\,B_n(iy)}{\omega_n^2+y^2}\,dy.$$

For $\omega_n=0$ no rotation is needed. The Sokhotski–Plemelj formula gives $1/(-\omega+i0)=-\mathrm P(1/\omega)-i\pi\delta(\omega)$. The principal value vanishes because $B_n$ is even, leaving $F_n=\tfrac12B_n(0)$. Altogether,

$$\Delta E_a=\sum_{0<\varepsilon_n<\varepsilon_a}B_n(\omega_n)+\frac12\sum_{\varepsilon_n=\varepsilon_a}B_n(0)+\sum_{\varepsilon_n\ne\varepsilon_a}W_n-\delta m\,\langle a|\beta|a\rangle. \tag{5}$$

## Step 4. The imaginary part

On the imaginary axis, including the origin, the kernel

$$K(iy,r)=\frac{e^{-|y|r}-e^{-\sqrt{y^2+\Lambda^2}\,r}}{r}$$

is real. By Step 1, the second and third sums in (5) are real. The counterterm is real because $\beta$ is Hermitian.

At a crossed pole $0<\omega_n<m<\Lambda$, so

$$K(\omega_n,r)=\frac{e^{i\omega_nr}-e^{-\sqrt{\Lambda^2-\omega_n^2}\,r}}{r},\qquad \mathrm{Im}\,K(\omega_n,r)=\frac{\sin\omega_nr}{r}.$$

The regulator has dropped out. From (4) and Step 1,

$$\Gamma_a=-2\alpha\sum_{0<\varepsilon_n<\varepsilon_a}\int d^3x_1\,d^3x_2\;J_n^{\mu*}(\mathbf x_1)\,J_{n\mu}(\mathbf x_2)\,\frac{\sin\omega_nr_{12}}{r_{12}}. \tag{6}$$

## Step 5. Reduction to transverse photons

Let $\mathbf k=\omega_n\hat{\mathbf k}$. Integration over the directions $\hat{\mathbf k}$ gives

$$\frac{\omega_n}{4\pi}\int d\Omega\;e^{i\mathbf k\cdot(\mathbf x_1-\mathbf x_2)}=\frac{\omega_n}{2}\int_{-1}^{1}e^{i\omega_nr_{12}u}\,du=\frac{\sin\omega_nr_{12}}{r_{12}}.$$

The double integral in (6) now factorises. With $\tilde J_n^\mu(\mathbf k)=\int d^3x\,e^{-i\mathbf k\cdot\mathbf x}J_n^\mu(\mathbf x)$,

$$\Gamma_a=\sum_{0<\varepsilon_n<\varepsilon_a}\frac{\alpha\omega_n}{2\pi}\int d\Omega\,\left(|\tilde{\mathbf J}_n|^2-|\tilde\rho_n|^2\right). \tag{7}$$

In the difference $\psi_n^\dagger(h\psi_a)-(h\psi_n)^\dagger\psi_a$ the mass and potential terms cancel, and the Dirac equation gives $-i\nabla\cdot\mathbf J_n=\omega_n\rho_n$. Take the Fourier transform and integrate by parts; the surface term vanishes for bound states. The result is $\mathbf k\cdot\tilde{\mathbf J}_n=\omega_n\tilde\rho_n$, and because $|\mathbf k|=\omega_n$,

$$\hat{\mathbf k}\cdot\tilde{\mathbf J}_n=\tilde\rho_n. \tag{8}$$

The longitudinal and scalar terms in (7) therefore cancel. With two real orthonormal polarisation vectors $\boldsymbol\xi_\lambda$ perpendicular to $\mathbf k$,

$$|\tilde{\mathbf J}_n|^2-|\tilde\rho_n|^2=\sum_{\lambda=1,2}|\boldsymbol\xi_\lambda\cdot\tilde{\mathbf J}_n|^2. \tag{9}$$

## Step 6. Comparison with the emission rate

In a quantisation volume $V$, a transverse mode of the vector potential has the amplitude $1/\sqrt{2\omega V}$. The matrix element for $a\to n$ with emission of a photon $(\mathbf k,\lambda)$ thus has the squared modulus $e^2|\boldsymbol\xi_\lambda\cdot\tilde{\mathbf J}_n|^2/(2\omega V)$. The number of modes per unit frequency and per polarisation is $V\omega^2d\Omega/(2\pi)^3$. Fermi's golden rule gives the first-order rate

$$A_{a\to n}=2\pi\sum_\lambda\int\frac{V\omega_n^2\,d\Omega}{(2\pi)^3}\,\frac{4\pi\alpha}{2\omega_nV}\,|\boldsymbol\xi_\lambda\cdot\tilde{\mathbf J}_n|^2=\frac{\alpha\omega_n}{2\pi}\sum_\lambda\int d\Omega\,|\boldsymbol\xi_\lambda\cdot\tilde{\mathbf J}_n|^2. \tag{10}$$

By (9), this is the term $n$ of (7).

## Step 7. Multipole decomposition

The transverse part of $\tilde{\mathbf J}_n$ is a tangent vector field on the sphere of directions. The vector spherical harmonics $\mathbf X_{LM}=-i\,\mathbf k\times\nabla_{\mathbf k}Y_{LM}/\sqrt{L(L+1)}$ and $\hat{\mathbf k}\times\mathbf X_{LM}$, with $L\ge1$, form a complete orthonormal set for such fields. Define the magnetic and electric multipole rates

$$A^{\mathrm ML}_{a\to n}=\frac{\alpha\omega_n}{2\pi}\sum_M\left|\int d\Omega\;\mathbf X_{LM}^*\cdot\tilde{\mathbf J}_n\right|^2,\qquad A^{\mathrm EL}_{a\to n}=\frac{\alpha\omega_n}{2\pi}\sum_M\left|\int d\Omega\;(\hat{\mathbf k}\times\mathbf X_{LM})^*\cdot\tilde{\mathbf J}_n\right|^2.$$

By Parseval's theorem, (10) is the sum of these rates, without interference terms.

Each amplitude is a matrix element of a spherical tensor of rank $L$, so the Wigner–Eckart theorem requires $|j_a-j_n|\le L\le j_a+j_n$. Under $\mathbf k\to-\mathbf k$, the current $\tilde{\mathbf J}_n$ acquires the factor $-\pi_a\pi_n$ and $\mathbf X_{LM}$ the factor $(-1)^L$. Electric multipoles therefore need $\pi_a\pi_n=(-1)^L$, and magnetic ones $\pi_a\pi_n=(-1)^{L+1}$.

## Result

Under P1–P4,

$$\boxed{\;\Gamma_a=-2\,\mathrm{Im}\,\Delta E_a=\sum_{0<\varepsilon_n<\varepsilon_a}A_{a\to n}=\sum_{0<\varepsilon_n<\varepsilon_a}\;\sum_{L\ge1}\left(A^{\mathrm EL}_{a\to n}+A^{\mathrm ML}_{a\to n}\right)\;} \tag{11}$$

**The width is ultraviolet finite.** Equation (6) contains neither $\Lambda$ nor $\delta m$, so the limit $\Lambda\to\infty$ leaves it unchanged. The sum has finitely many terms, since the bound levels accumulate at $m>\varepsilon_a$. The operator $\boldsymbol\xi_\lambda\cdot\boldsymbol\alpha\,e^{-i\mathbf k\cdot\mathbf x}$ is unitary, so $|\boldsymbol\xi_\lambda\cdot\tilde{\mathbf J}_n|\le1$, and (10) gives $0\le A_{a\to n}\le4\alpha\omega_n$.

**The ground state has no width.** For $a=1s_{1/2}$ no state satisfies $0<\varepsilon_n<\varepsilon_a$. No pole is crossed, (5) is real, and $\Gamma_{1s}=0$.

## Illustration: the $2p_{1/2}$ level of hydrogen

Take $Z=1$ and put $\gamma=\sqrt{1-\alpha^2}$ and $N=\sqrt{2+2\gamma}$. The Dirac energies are $\varepsilon_{1s}=m\gamma$ and $\varepsilon_a=mN/2$. The $2s_{1/2}$ states are degenerate with $a$ and contribute real terms to (5), while $2p_{3/2}$ lies higher. The crossed poles are those of the two $1s_{1/2}$ states, at $\omega=m(N/2-\gamma)$. The selection rules of Step 7 leave the single multipole E1.

In the standard representation, with normalised two-spinors $\chi$ and $\chi'$,

$$\psi_{1s}=\frac1{\sqrt{4\pi}}\begin{pmatrix}g_1\chi\\-if_1\,\boldsymbol\sigma\cdot\hat{\mathbf r}\,\chi\end{pmatrix},\qquad\psi_a=\frac1{\sqrt{4\pi}}\begin{pmatrix}-g_2\,\boldsymbol\sigma\cdot\hat{\mathbf r}\,\chi'\\if_2\chi'\end{pmatrix}.$$

With $s=\alpha mr$ and $b=2/[N(N+1)]$, the radial Dirac–Coulomb functions are

$$g_1=C_1\sqrt{1+\gamma}\;s^{\gamma-1}e^{-s},\qquad f_1=-C_1\sqrt{1-\gamma}\;s^{\gamma-1}e^{-s},$$

$$g_2=C_2\sqrt{1+N/2}\;s^{\gamma-1}e^{-s/N}(bs+2-N),\qquad f_2=-C_2\sqrt{1-N/2}\;s^{\gamma-1}e^{-s/N}(bs-N).$$

The positive constants $C_i$ are fixed by $\int(g_i^2+f_i^2)\,r^2dr=1$.

Put $\mathbf S=\chi^\dagger\boldsymbol\sigma\chi'$ and use $(\boldsymbol\sigma\cdot\hat{\mathbf r})\,\boldsymbol\sigma\,(\boldsymbol\sigma\cdot\hat{\mathbf r})=2\hat{\mathbf r}(\boldsymbol\sigma\cdot\hat{\mathbf r})-\boldsymbol\sigma$. The current (2) becomes

$$\rho=-\frac{g_1g_2+f_1f_2}{4\pi}\,\mathbf S\cdot\hat{\mathbf r},\qquad\mathbf J=\frac{i}{4\pi}\left[(g_1f_2+f_1g_2)\,\mathbf S-2f_1g_2\,\hat{\mathbf r}\,(\mathbf S\cdot\hat{\mathbf r})\right].$$

The averages of $e^{-i\mathbf k\cdot\mathbf x}$ times $1$, $\hat r_i$ and $\hat r_i\hat r_l$ over the directions of $\mathbf x$ are $j_0$, $-ij_1\hat k_i$ and $\delta_{il}\,j_1/(\omega r)-j_2\hat k_i\hat k_l$. Here $j_0,j_1,j_2$ are spherical Bessel functions of $\omega r$. Hence

$$\tilde\rho=iT_0\,\mathbf S\cdot\hat{\mathbf k},\qquad\tilde{\mathbf J}=iT_\perp\mathbf S_\perp+iT_\parallel(\mathbf S\cdot\hat{\mathbf k})\,\hat{\mathbf k},$$

where $\mathbf S_\perp$ is the part of $\mathbf S$ perpendicular to $\mathbf k$ and

$$T_0=\int(g_1g_2+f_1f_2)\,j_1\,r^2dr,\qquad T_\perp=\int\left[(g_1f_2+f_1g_2)\,j_0-2f_1g_2\,\frac{j_1}{\omega r}\right]r^2dr,$$

$$T_\parallel=T_\perp+2\int f_1g_2\,j_2\,r^2dr.$$

For any real unit vector $\boldsymbol\xi$, the sum over the two final spin states is $\sum_\chi|\mathbf S\cdot\boldsymbol\xi|^2=\chi'^\dagger(\boldsymbol\sigma\cdot\boldsymbol\xi)^2\chi'=1$. Equation (8) requires $T_\parallel=T_0$, so (7) gives

$$\Gamma_a=2\alpha\omega\left(2T_\perp^2+T_\parallel^2-T_0^2\right)=4\alpha\omega\,T_\perp^2. \tag{12}$$

**Leading order in $\alpha$.** As $\alpha\to0$, $\omega\to\tfrac38\alpha^2m$, and both $f_i/g_i$ and $\omega r$ are of order $\alpha$ at fixed $s$. Thus $T_0$ is of order $\alpha$, while $T_\parallel-T_\perp$ is of order $\alpha^3$. Using $j_1\to\omega r/3$ and the limits of $g_1$ and $g_2$,

$$T_\perp\simeq T_0\simeq\frac{\omega}{3\alpha m}\int_0^\infty2e^{-s}\,\frac{s\,e^{-s/2}}{\sqrt{24}}\,s^3ds=\frac{\alpha}{8}\cdot\frac{2^7\sqrt6}{3^5}.$$

Insertion in (12) gives the leading-order width $\Gamma^{(0)}=(2/3)^8\alpha^5m$.

**Numbers.** We restore $\hbar$ and $c$, with $1/\alpha=$ 137.036 and $mc^2=$ 510.999 keV. The pole lies at $\hbar\omega=$ 10.204 eV. Quadrature of the three radial integrals gives:

| Integral | Value |
|---|---|
| scalar, $T_0$ | 0.001176922 |
| longitudinal, $T_\parallel$ | 0.001176922 |
| transverse, $T_\perp$ | 0.001176937 |

The scalar and longitudinal integrals agree, as (8) demands. Equation (12) then yields $\mathrm{Im}\,\Delta E_a=$ −2.063 × 10⁻⁷ eV, that is, a width $\Gamma_a=$ 4.126 × 10⁻⁷ eV. This exceeds $\Gamma^{(0)}$ by the fraction 6.3 × 10⁻⁶.

For an infinitely heavy point nucleus, the $2p_{1/2}$ level therefore decays at the rate $\Gamma_a/\hbar=$ 6.268 × 10⁸ s⁻¹ and has the lifetime $\hbar/\Gamma_a=$ 1.595 ns.